# Thermal barrier, write-error tail and retention in spin-torque memory: a numerical check

```python
"""Write errors and retention of a uniaxial single-domain magnetic memory cell.

Result under test, for barrier delta = E_b/(k_B T) >> 1 and overdrive i > 1:
  write error W = 1 - exp(-delta (i-1) C / (i exp(2(i-1)tau) - 1)),
  C = 2**(2i/(i+1)) * ((i-1)/i)**(2/(i+1)),
so the tail is linear in delta, while the mean retention time is
sqrt(pi/delta) exp(delta).  Both times are in units of
(1+alpha^2)/(alpha gamma mu0 Hk).  The angle theta is measured from the old
state; i is current over critical current; alpha is the Gilbert damping.
The reference is a finite-volume solution of the diffusion equation on the
sphere, including relaxation after the pulse.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, simpson, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import exprel, j1


def capture_factor(i):
    return 2 ** (2 * i / (i + 1)) * ((i - 1) / i) ** (2 / (i + 1))


def error_formula(delta, i, tau):
    a = i - 1
    return -np.expm1(-delta * a * capture_factor(i)
                     / (i * np.exp(2 * a * tau) - 1))


def retention_formula(delta):
    return np.sqrt(np.pi / delta) * np.exp(delta)


def hopping_rates(delta, i, cells):
    """Rates between polar-angle cells, obeying detailed balance."""
    face = np.linspace(0, np.pi, cells + 1)
    h = face[1] - face[0]
    centre = face[:-1] + h / 2
    area = np.cos(face[:-1]) - np.cos(face[1:])
    potential = delta * (2 * i * np.cos(centre) + np.sin(centre) ** 2)
    dv = np.diff(potential)
    link = np.sin(face[1:-1]) / (2 * delta * h)
    up, down = np.zeros(cells), np.zeros(cells)
    up[:-1] = link / area[:-1] / exprel(dv)
    down[1:] = link / area[1:] / exprel(-dv)
    return centre, area, up, down


def evolve(u, delta, i, duration, steps, weight=None):
    """Backward equation, second-order L-stable implicit stepping."""
    _, _, up, down = hopping_rates(delta, i, len(u))
    g = (1 - 1 / np.sqrt(2)) * duration / steps
    band = np.zeros((3, len(u)))
    band[0, 1:] = -g * up[:-1]
    band[1] = 1 + g * (up + down)
    band[2, :-1] = -g * down[1:]
    history = []
    for _ in range(steps):
        v = solve_banded((1, 1), band, u, check_finite=False)
        w = solve_banded((1, 1), band, v, check_finite=False)
        u = (1 + np.sqrt(2)) * w - np.sqrt(2) * v
        if weight is not None:
            history.append(weight @ u)
    return u, np.array(history)


def error_numerical(delta, i, tau, steps=1200, cells=3000):
    """Write error after every time step of a pulse of total length tau."""
    centre, area, _, _ = hopping_rates(delta, 0.0, cells)
    old_side = (centre < np.pi / 2).astype(float)
    start = old_side * area * np.exp(-delta * np.sin(centre) ** 2)
    start /= start.sum()
    after_relaxation, _ = evolve(old_side, delta, 0.0, 8.0, 600)
    return evolve(after_relaxation, delta, i, tau, steps, start)[1]


def saddle_time(delta):
    """Mean first time from the pole to the equator without current."""
    th = np.linspace(0, np.pi / 2, 40001)
    s = np.sin(th)
    inner = cumulative_trapezoid(s * np.exp(-delta * s**2), th, initial=0)
    outer = np.zeros_like(th)
    outer[1:] = np.exp(delta * s[1:] ** 2) / s[1:] * inner[1:]
    return 2 * delta * simpson(outer, x=th)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


# Vector equation of motion: switching time from a small angle.
def vector_motion(t, m, alpha, i):
    z = np.array([0.0, 0.0, 1.0])
    torque = (-np.cross(m, m[2] * z)
              + i * alpha * np.cross(m, np.cross(m, z)))
    return (torque + alpha * np.cross(m, torque)) / (1 + alpha**2)


def equator(t, m, alpha, i):
    return m[2]


equator.terminal = True
angle0, alpha_test, i_test = 0.01, 0.02, 2.5
run = solve_ivp(vector_motion, (0, 1000),
                [np.sin(angle0), 0, np.cos(angle0)], method="DOP853",
                args=(alpha_test, i_test), events=equator,
                rtol=1e-9, atol=1e-11)
tau_vector = run.t_events[0][0] * alpha_test / (1 + alpha_test**2)
tau_flow = np.log(np.sqrt(capture_factor(i_test)) / angle0) / (i_test - 1)
assert abs(tau_vector / tau_flow - 1) < 1e-3

# Large-barrier limit of the error law: remove the 1/delta correction.
# The tolerance covers the remaining log(2)/delta and grid errors.
limits = []
for i in (2.0, 2.5, 4.0):
    tau = 8.4 / (i - 1)
    r1, r2 = [error_numerical(d, i, tau)[-1] / error_formula(d, i, tau)
              for d in (100.0, 200.0)]
    limits.append(2 * r2 - r1)
    assert abs(limits[-1] - 1) < 0.03

# Finite-barrier shift of the tail decay rate.
delta_s, i_s = 100.0, 2.0
trace = error_numerical(delta_s, i_s, 10.0, steps=2000)
decay = np.log(trace[1599] / trace[1999]) / 2.0
shift_num = (decay - 2 * (i_s - 1)) * delta_s
shift_formula = (3 - i_s) / (i_s - 1)
assert abs(shift_num - shift_formula) < 0.15  # next order in 1/delta

# Escape rate from the spectrum against the first-passage integral.
_, _, up, down = hopping_rates(10.0, 0.0, 1000)
spectrum = eigh_tridiagonal(up + down, -np.sqrt(up[:-1] * down[1:]),
                            eigvals_only=True, select="i",
                            select_range=(0, 1))
assert abs(spectrum[1] * saddle_time(10.0) - 1) < 0.01

# Worked example: rough values for a CoFeB/MgO perpendicular junction.
temperature, ms, hk = 300.0, 1.0e6, 0.4      # K, A/m, T
thick, alpha, efficiency = 1.5e-9, 0.01, 0.6  # m, 1, 1
diam = np.array([28e-9, 34e-9])               # m
overdrive, pulse = 2.5, 8e-9                  # 1, s
gamma = const.physical_constants["electron gyromag. ratio"][0]
rate = alpha * gamma * hk / (1 + alpha**2)
tau = rate * pulse
area = np.pi * diam**2 / 4
barrier = 0.5 * hk * ms * area * thick
delta = barrier / (const.k * temperature)
ic0 = 4 * const.e * alpha * barrier / (const.hbar * efficiency)
current = overdrive * ic0
a = overdrive - 1
ratio = delta[1] / delta[0]

w_formula = error_formula(delta, overdrive, tau)
w_num = np.array([error_numerical(d, overdrive, tau)[-1] for d in delta])
assert np.all(abs(w_num / w_formula - 1) < 8 / delta)  # order 1/delta
assert abs(w_num[1] / w_num[0] / ratio - 1) < 0.05

ret = retention_formula(delta) / rate
ret_num = np.array([2 * saddle_time(d) for d in delta]) / rate
assert np.all(abs(ret_num / ret - 1) < 2 / delta)      # order 1/delta

# Pulse extension that should restore the smaller cell's error.
extra_tau = np.log(ratio) / (2 * a)
w_restored = error_numerical(delta[1], overdrive, tau + extra_tau)[-1]
assert abs(w_restored / w_num[0] - 1) < 0.05

# No noise during the pulse: equilibrium fraction that starts too close.
back = solve_ivp(lambda t, th: -(overdrive - np.cos(th)) * np.sin(th),
                 (0, tau), [np.pi / 2], rtol=1e-10, atol=1e-13)
cone = back.y[0, -1]


def boltzmann(th):
    return np.sin(th) * np.exp(-delta[0] * np.sin(th) ** 2)


w_frozen = (quad(boltzmann, 0, cone, epsabs=0)[0]
            / quad(boltzmann, 0, np.pi / 2, epsabs=1e-13)[0])
frozen_formula = delta[0] * capture_factor(overdrive) * np.exp(-2 * a * tau)
assert abs(w_frozen / frozen_formula - 1) < 0.03
noise_factor = w_num[0] / w_frozen
assert abs(noise_factor / (a / overdrive) - 1) < 0.15

# Other ways of raising the barrier by the same ratio.
i_same_current = overdrive / ratio
w_same_current = error_numerical(delta[1], i_same_current, tau)[-1]
w_higher_field = error_numerical(delta[1], overdrive, tau * ratio)[-1]
assert w_same_current > 100 * w_num[0]
assert w_higher_field < 0.1 * w_num[0]


# Demagnetizing factor of a disc, from charge pairs and from Bessel waves.
def demag_pairs(p):
    def integrand(s):
        overlap = 2 * np.arccos(s / 2) - s / 2 * np.sqrt(4 - s * s)
        return 2 / np.pi * overlap * (1 - s / np.sqrt(s * s + p * p))
    return quad(integrand, 0, 2, points=[p], limit=200)[0] / (2 * p)


def demag_waves(p):
    x = np.linspace(1e-6, 2000, 400001)
    return 2 / p * simpson(j1(x) ** 2 * -np.expm1(-x * p) / x**2, x=x)


aspect = 2 * thick / diam
nz = np.array([demag_pairs(p) for p in aspect])
assert max(abs(nz[k] - demag_waves(aspect[k])) for k in (0, 1)) < 1e-4
field_drift = -const.mu_0 * ms * 1.5 * (nz[1] - nz[0])
drift_factor = (error_formula(delta[1] * (1 + field_drift / hk), overdrive,
                              tau * (1 + field_drift / hk)) / w_formula[1])
short_factor = error_formula(delta[0], 0.95 * overdrive, tau) / w_formula[0]
hot = 358.0
ret_hot = retention_formula(delta * temperature / hot) / rate
exchange, res_area, oxide, kappa = 1.5e-11, 5e-12, 1e-9, 20.0
wall_diam = 16 / np.pi * np.sqrt(exchange / (0.5 * hk * ms))
# wall_diam is where a fully developed wall costs as much as uniform rotation.
# A partial twist is cheaper from about 32 nm, or about 28 nm with its stray
# field, so uniform rotation is not the cheapest path for the larger cell.
assert diam.max() < wall_diam
voltage = current / area * res_area
heating = current * voltage / (4 * kappa * diam)

print("A = smaller cell, B = larger cell; material inputs are rough")
show("Temperature", temperature, "K")
show("Magnetization", ms / 1e3, "kA/m")
show("Anisotropy field mu0 Hk", hk, "T")
show("Free-layer thickness", thick * 1e9, "nm")
show("Gilbert damping", alpha)
show("Spin-torque efficiency", efficiency)
show("Overdrive i", overdrive)
show("Pulse length", pulse * 1e9, "ns")
show("Damping rate", rate / 1e9, "1/ns")
show("Reduced pulse length tau", tau)
show("Capture factor C(i)", capture_factor(overdrive))
for k, name in enumerate("AB"):
    show(f"{name} diameter", diam[k] * 1e9, "nm")
    show(f"{name} barrier delta", delta[k])
    show(f"{name} rms starting angle", np.degrees(delta[k] ** -0.5), "deg")
    show(f"{name} write current", current[k] * 1e6, "uA")
    show(f"{name} write error, formula", w_formula[k], "", ".3e")
    show(f"{name} write error, diffusion equation", w_num[k], "", ".3e")
    show(f"{name} retention, formula", ret[k], "s", ".3e")
    show(f"{name} retention, formula", ret[k] / const.Julian_year, "yr", ".3e")
    show(f"{name} retention, quadrature", ret_num[k], "s", ".3e")
    show(f"{name} retention at 358 K, formula", ret_hot[k], "s", ".3e")
show("Barrier ratio B/A", ratio)
show("Write-error ratio B/A, diffusion equation", w_num[1] / w_num[0])
show("Retention ratio B/A, formula", ret[1] / ret[0], "", ".3e")
show("Pulse extension restoring the error", extra_tau / rate * 1e9, "ns")
show("B error with extended pulse", w_restored, "", ".3e")
show("A error without noise in pulse", w_frozen, "", ".3e")
show("Factor due to noise in pulse, numerical", noise_factor)
show("Factor due to noise in pulse, formula", a / overdrive)
show("B overdrive at the current of A", i_same_current)
show("B error at the current of A", w_same_current, "", ".3e")
show("Error if Hk, not volume, raises delta", w_higher_field, "", ".3e")
print("Large-barrier limit numerical/formula, i=2, 2.5, 4:",
      " ".join(f"{x:.4f}" for x in limits))
show("Decay-rate shift times delta, i=2, numerical", shift_num)
show("Decay-rate shift times delta, i=2, formula", shift_formula)
show("Neglected: Hk drift from A to B by shape", field_drift, "T", ".3f")
show("Neglected: B error factor from that drift", drift_factor, "", ".3g")
show("Neglected: A error factor, current 5% low, formula", short_factor, "", ".3g")
show("Full-wall energy crossover (twist sets in lower)", wall_diam * 1e9, "nm", ".3g")
show("Neglected: oxide field, low-resistance state", voltage[0] / oxide / 1e8, "MV/cm", ".2g")
show("Neglected: Joule heating of B, rough", heating[1], "K", ".2g")
print("finished without a failed check")
```

Running it gives:

```
A = smaller cell, B = larger cell; material inputs are rough
Temperature: 300 K
Magnetization: 1000 kA/m
Anisotropy field mu0 Hk: 0.4 T
Free-layer thickness: 1.5 nm
Gilbert damping: 0.01
Spin-torque efficiency: 0.6
Overdrive i: 2.5
Pulse length: 8 ns
Damping rate: 0.7043 1/ns
Reduced pulse length tau: 5.634
Capture factor C(i): 2.01
A diameter: 28 nm
A barrier delta: 44.6
A rms starting angle: 8.579 deg
A write current: 46.77 uA
A write error, formula: 2.455e-06
A write error, diffusion equation: 2.381e-06
A retention, formula: 8.814e+09 s
A retention, formula: 2.793e+02 yr
A retention, quadrature: 9.020e+09 s
A retention at 358 K, formula: 7.007e+06 s
B diameter: 34 nm
B barrier delta: 65.76
B rms starting angle: 7.065 deg
B write current: 68.97 uA
B write error, formula: 3.620e-06
B write error, diffusion equation: 3.544e-06
B retention, formula: 1.125e+19 s
B retention, formula: 3.566e+11 yr
B retention, quadrature: 1.143e+19 s
B retention at 358 K, formula: 2.902e+14 s
Barrier ratio B/A: 1.474
Write-error ratio B/A, diffusion equation: 1.488
Retention ratio B/A, formula: 1.277e+09
Pulse extension restoring the error: 0.1838 ns
B error with extended pulse: 2.402e-06
A error without noise in pulse: 4.045e-06
Factor due to noise in pulse, numerical: 0.5888
Factor due to noise in pulse, formula: 0.6
B overdrive at the current of A: 1.696
B error at the current of A: 1.203e-02
Error if Hk, not volume, raises delta: 1.150e-09
Large-barrier limit numerical/formula, i=2, 2.5, 4: 0.9980 0.9997 1.0000
Decay-rate shift times delta, i=2, numerical: 0.9718
Decay-rate shift times delta, i=2, formula: 1
Neglected: Hk drift from A to B by shape: -0.033 T
Neglected: B error factor from that drift: 3.7
Neglected: A error factor, current 5% low, formula: 3.77
Full-wall energy crossover (twist sets in lower): 44.1 nm
Neglected: oxide field, low-resistance state: 3.8 MV/cm
Neglected: Joule heating of B, rough: 9.6 K
finished without a failed check
```
